Coupled products of noncommuting spherical tensors and their reordering rule

**Problem**

The spherical components of a vector operator V are

V_0 = V_z,  V_{±1} = ∓(V_x ± iV_y)/√2.

Two spherical tensor operators A and B, of integer ranks a and b, are coupled to rank k by

[A × B]^k_q = Σ_{αβ} ⟨aα, bβ|kq⟩ A_α B_β,

with Clebsch-Gordan coefficients in the Condon-Shortley phase convention. The factors stand in the order shown.

(a) Let L be the orbital angular momentum. Find [L × L]^1.

(b) Find the relation between [A × B]^k and [B × A]^k when the components of A need not commute with those of B.

(c) Evaluate this relation when A is the angular momentum J that generates the rotations of B.

**A tempting solution**

The coefficients have the exchange symmetry

⟨aα, bβ|kq⟩ = (−1)^{a+b−k} ⟨bβ, aα|kq⟩.  (1)

For a = b = k = 1 the sign is −1. Therefore

[L × L]^1_q = Σ_{αβ} ⟨1α, 1β|1q⟩ L_α L_β
= −Σ_{αβ} ⟨1β, 1α|1q⟩ L_α L_β
= −Σ_{αβ} ⟨1β, 1α|1q⟩ L_β L_α
= −[L × L]^1_q.

A quantity equal to its own negative is zero, so [L × L]^1 = 0. This seems to agree with the vanishing cross product of a vector with itself. The same argument would answer (b) with [A × B]^k = (−1)^{a+b−k} [B × A]^k.

**Where it fails**

The first step is the definition and the second is equation (1). The last step renames the summation indices, which is also allowed. The fault is in the third line, where L_α L_β has been replaced by L_β L_α. That is not a renaming, because the indices of the coefficient were left alone. It is a physical statement, that the components commute, and for L it is false.

For a classical vector the step is sound and the result is zero. It is also sound for the position r coupled with itself, and for the momentum p coupled with itself, since the components of each commute among themselves.

**Part (a): direct evaluation**

The coefficients needed can be found in a few lines. Write |α, β⟩ for a product state of two unit angular momenta. The state of total angular momentum 1 with q = 1 is a combination c|1, 0⟩ + d|0, 1⟩. The total raising operator turns it into √2 ħ(c + d)|1, 1⟩, which must vanish, so d = −c. The phase convention makes c positive:

|q = 1⟩ = (|1, 0⟩ − |0, 1⟩)/√2.

Applying the total lowering operator and dividing by √2 ħ gives

|q = 0⟩ = (|1, −1⟩ − |−1, 1⟩)/√2,

because the two |0, 0⟩ terms cancel. A second lowering gives

|q = −1⟩ = (|0, −1⟩ − |−1, 0⟩)/√2.

With L_± = L_x ± iL_y, the spherical components are L_{+1} = −L_+/√2 and L_{−1} = L_−/√2. The component q = 0 is then

[L × L]^1_0 = (L_{+1}L_{−1} − L_{−1}L_{+1})/√2
= (−L_+L_−/2 + L_−L_+/2)/√2
= −[L_+, L_−]/(2√2).

Since [L_+, L_−] = 2ħL_z, this equals −ħL_0/√2. For the other two components use [L_z, L_{±1}] = ±ħL_{±1}:

[L × L]^1_{+1} = (L_{+1}L_0 − L_0L_{+1})/√2 = −[L_0, L_{+1}]/√2 = −ħL_{+1}/√2,

[L × L]^1_{−1} = (L_0L_{−1} − L_{−1}L_0)/√2 = [L_0, L_{−1}]/√2 = −ħL_{−1}/√2.

All three components agree:

[L × L]^1 = −ħL/√2,  (2)

or −L/√2 in units with ħ = 1.

The Cartesian form shows why the comparison with a classical cross product misleads. For any two vector operators, with the order of factors kept,

A_{+1}B_{−1} = −(A_x + iA_y)(B_x − iB_y)/2,
A_{−1}B_{+1} = −(A_x − iA_y)(B_x + iB_y)/2.

In the difference the terms A_xB_x and A_yB_y cancel, and i(A_xB_y − A_yB_x) remains. Hence [A × B]^1_0 = (i/√2)(A×B)_z. Both sides are vectors formed with fixed coefficients, so a rotation of the axes carries the equality to the other components:

[A × B]^1 = (i/√2) A×B.  (3)

For angular momentum the operator cross product is not zero. Its z component is L_xL_y − L_yL_x = iħL_z, and in general L×L = iħL. Equation (3) then gives (i/√2)(iħL) = −ħL/√2, in agreement with (2).

**Part (b): the general rule**

The repair is to keep the commutator when the factors are exchanged:

A_αB_β = B_βA_α + [A_α, B_β].

Insert this in the definition and apply (1) to the first term:

[A × B]^k_q = Σ_{αβ} ⟨aα, bβ|kq⟩ B_βA_α + Σ_{αβ} ⟨aα, bβ|kq⟩ [A_α, B_β]
= (−1)^{a+b−k} Σ_{αβ} ⟨bβ, aα|kq⟩ B_βA_α + K^k_q.

The remaining sum is the definition of [B × A]^k_q. Thus

[A × B]^k_q = (−1)^{a+b−k} [B × A]^k_q + K^k_q,
K^k_q = Σ_{αβ} ⟨aα, bβ|kq⟩ [A_α, B_β].  (4)

The correction K^k is itself a tensor of rank k. To see this, let J generate the rotations of both A and B. From

[J_μ, A_αB_β] = [J_μ, A_α]B_β + A_α[J_μ, B_β]

the products A_αB_β transform like product states of angular momenta a and b. The coefficients select the part of rank k. The same holds for B_βA_α, and K^k is a difference of two such tensors. Reordering therefore never mixes ranks.

When a tensor is coupled with itself, (4) says more. If 2a − k is odd, then [A × A]^k = −[A × A]^k + K^k, so

[A × A]^k = K^k/2.  (5)

The product consists of commutators alone, and it vanishes if the components commute. If 2a − k is even, (4) reads [A × A]^k = [A × A]^k + K^k, so K^k = 0 and the exchange has no effect. The tempting solution was thus an instance of (5) with its right-hand side lost.

**Part (c): one factor is the angular momentum**

Let T be a tensor of rank b whose rotations are generated by J. By the definition of a spherical tensor, the commutators [J_α, T_β] contain the same numbers as the action of J_α on the states |bβ⟩. By the Wigner-Eckart theorem, those numbers are proportional to a Clebsch-Gordan coefficient:

⟨b, β+α| J_α |bβ⟩ = ħc ⟨bβ, 1α|b, β+α⟩.

The constant c follows from J² = Σ_α J_α J_α†, which is J_z² + (J_+J_− + J_−J_+)/2 written in spherical components. Its expectation value in |bM⟩ is

ħ²b(b+1) = Σ_{αβ} |⟨bM|J_α|bβ⟩|² = ħ²c² Σ_{αβ} ⟨bβ, 1α|bM⟩² = ħ²c²,

since the coefficients of a coupled state are normalized. For b ≥ 1 the phase convention makes ⟨bb, 10|bb⟩ positive, and J_z|bb⟩ = ħb|bb⟩ has a positive eigenvalue, so c is positive. Hence

[J_α, T_β] = ħ√(b(b+1)) ⟨bβ, 1α|b, β+α⟩ T_{β+α}.  (6)

For b = 0 both sides vanish. Now put (6) into K^k, with β + α = q, and exchange the pair in the first coefficient by (1):

K^k_q = ħ√(b(b+1)) Σ_{αβ} ⟨1α, bβ|kq⟩ ⟨bβ, 1α|bq⟩ T_q
= (−1)^{1+b−k} ħ√(b(b+1)) Σ_{αβ} ⟨bβ, 1α|kq⟩ ⟨bβ, 1α|bq⟩ T_q.

The sum is δ_{kb}, by orthogonality of the coupled states. At k = b the phase is −1, and therefore

[J × T]^k = (−1)^{1+b−k} [T × J]^k − ħ√(b(b+1)) δ_{kb} T.  (7)

Of the possible ranks b−1, b and b+1, only the middle one is corrected. For T = J = L and k = 1, equation (7) becomes [L × L]^1 = −[L × L]^1 − √2 ħL. Dividing by two after collecting terms returns (2).

Equation (7) requires that J really rotate T. The orbital L does not rotate an electron's spin S. All commutators [L_α, S_β] vanish, so K^k = 0 and [L × S]^1 = −[S × L]^1. The general rule (4) still applies, with both operators regarded as vectors under L + S.

**Position and momentum: two contrasting cases**

The position r is a vector under L, so (7) gives

[L × r]^1 = −[r × L]^1 − √2 ħr.

Using (3) and multiplying by −i√2 gives the Cartesian form L×r + r×L = 2iħr.

For r and p the commutators are [r_i, p_j] = iħδ_ij. In spherical components, for example,

[r_{+1}, p_{−1}] = −[x + iy, p_x − ip_y]/2 = −(iħ + iħ)/2 = −iħ,

while [r_{+1}, p_{+1}] = (iħ − iħ)/2 = 0. The full set is [r_α, p_β] = iħ(−1)^α δ_{β,−α}. The coefficient for coupling to zero is ⟨1α, 1−α|00⟩ = −(−1)^α/√3, so (−1)^α = −√3 ⟨1α, 1−α|00⟩. Orthogonality then gives

K^k_q = −i√3 ħ δ_{k0} δ_{q0}.

Only the scalar is affected: [r × p]^0 = [p × r]^0 − i√3 ħ. This is the familiar r·p − p·r = 3iħ, since [A × B]^0 = −A·B/√3. At rank 1 there is no correction, and (3) gives [r × p]^1 = (i/√2)L = −[p × r]^1. Noncommuting factors are thus necessary for a correction but not sufficient: the commutators must also have a part of the rank in question.

**A higher tensor built from L**

Let Q = [L × L]^2, the quadrupole-type tensor made from the angular momentum. Equation (7) with b = k = 2 gives

[L × Q]^2 + [Q × L]^2 = −√6 ħQ.  (8)

Here the two orders can also be found separately. The components of L obey L_α† = (−1)^α L_{−α}. If A and B both have this property, then

([A × B]^k_q)† = Σ_{αβ} ⟨aα, bβ|kq⟩ B_β†A_α†
= (−1)^q Σ_{αβ} ⟨aα, bβ|kq⟩ B_{−β}A_{−α}.

Reversing the signs of all projections multiplies the coefficient by (−1)^{a+b−k}, and exchanging the pairs by (1) multiplies it by the same phase. The two phases cancel, which leaves

([A × B]^k_q)† = (−1)^q [B × A]^k_{−q}.  (9)

For A = B = L this shows that Q_q† = (−1)^q Q_{−q}, so Q has the same property.

Now take a single multiplet with l ≥ 1. The Wigner-Eckart theorem makes any rank-2 tensor acting within it proportional to Q, which is not zero there. So [L × Q]^2 = cQ, with c real because all the matrices are real in the basis |lm⟩. Taking adjoints with (9) turns this into [Q × L]^2 = cQ. Equation (8) then gives 2c = −√6 ħ, and

[L × Q]^2 = [Q × L]^2 = −√(3/2) ħQ.  (10)

The constant does not depend on l. For l = 0 all terms vanish.

The equality of the two orders is not general. If L×r were equal to r×L, the relation above would give r×L = iħr. But r·(r×L) = 0, because the components of r commute, whereas r·(iħr) = iħr² is not zero.

**Numbers for l = 2, m = 1**

From L_±L_∓ = L² − L_z² ± ħL_z, the expectation values are ⟨L_+L_−⟩ = (6 − 1 + 1)ħ² = 6ħ² and ⟨L_−L_+⟩ = (6 − 1 − 1)ħ² = 4ħ². Hence

⟨L_{+1}L_{−1}⟩ = −3ħ²,  ⟨L_{−1}L_{+1}⟩ = −2ħ².

The coefficients are ±0.707107, so

⟨[L × L]^1_0⟩ = 0.707107(−3)ħ² − 0.707107(−2)ħ² = −0.707107 ħ².

This is −mħ²/√2 for m = 1. The tempting solution amounts to giving both products the same value, after which they cancel.

For the rank-2 tensor the coefficients are 1/√6, 2/√6 and 1/√6, so

⟨Q_0⟩ = [−3 + 2(1) − 2]ħ²/√6 = −1.224745 ħ².

Equation (10) gives −√(3/2)(−1.224745)ħ³ = 1.5 ħ³ for each of ⟨[L × Q]^2_0⟩ and ⟨[Q × L]^2_0⟩. The sum is 3 ħ³, equal to −√6 ħ⟨Q_0⟩ as (8) requires. The rule without commutators would make the two values opposite in sign; they are in fact equal. The numerical output gives these values from explicit matrices.

**How large is the quantum term?**

Equation (2) does not contradict the classical result, because the rank-1 part is small compared with the whole product when the angular momentum is large. To measure it, take a multiplet j > 0, set X = j(j+1), and define the weight of rank k in the product of J with itself:

w_k = Σ_q C^k_q† C^k_q/(ħ⁴X²),  C^k_q = [J × J]^k_q.

The sum over q is a scalar, hence a number within the multiplet. Completeness of the coefficients removes the coupling when all ranks are added:

Σ_{kq} C^k_q† C^k_q = Σ_{αβ} J_β†J_α†J_αJ_β = Σ_β J_β†J²J_β = (J²)² = ħ⁴X².

Here Σ_α J_α†J_α = J² was used twice, together with the fact that J² commutes with J_β. The weights therefore add to one. The scalar is C^0_0 = −J²/√3, which gives w_0 = 1/3. The rank-1 part is −ħJ/√2, and Σ_q C^1_q† C^1_q = ħ²J²/2 = ħ⁴X/2. Thus

w_0 = 1/3,  w_1 = 1/(2X),  w_2 = 2/3 − 1/(2X).

The computed values are:

j = 1/2: w_1 = 0.667, w_2 = 0
j = 1: w_1 = 0.250, w_2 = 0.417
j = 2: w_1 = 0.083, w_2 = 0.583
j = 10: w_1 = 0.0045, w_2 = 0.662

As j grows, w_1 falls as 1/(2j²) and w_2 approaches 2/3. What survives is a scalar and a symmetric rank-2 part, as for a classical vector multiplied by itself. In the classical limit ħ → 0 at fixed magnitude |J|, the rank-1 part has size ħ|J|/√2, against |J|² for the whole product, and disappears.

Spin 1/2 is the opposite extreme. There w_2 = 0, since two states cannot carry a rank-2 operator, and the commutator part holds two thirds of the weight. For such a system the term dropped in the tempting solution is the largest part of the product.

Computed results

```
State: l = 2 , m = 1
<L_+1 L_-1>            = -3.000000 hbar^2
<L_-1 L_+1>            = -2.000000 hbar^2
coefficient <1 1 1 -1|1 0> = 0.707107
coefficient <1 -1 1 1|1 0> = -0.707107
<[L x L]^1_0>          = -0.707107 hbar^2
-m/sqrt(2)             = -0.707107 hbar^2
<Q_0>                  = -1.224745 hbar^2
<[L x Q]^2_0>          = 1.500000 hbar^3
<[Q x L]^2_0>          = 1.500000 hbar^3
sum of the two orders  = 3.000000 hbar^3
-sqrt(6) <Q_0>         = 3.000000 hbar^3
[r x p]^0 - [p x r]^0  = -sqrt(3)*I hbar
Weights w_k of rank k in J J (dimensionless, sum 1):
  j =  0.5: w_0 = 0.333333, w_1 = 0.666667, w_2 = 0.000000
  j =  1.0: w_0 = 0.333333, w_1 = 0.250000, w_2 = 0.416667
  j =  2.0: w_0 = 0.333333, w_1 = 0.083333, w_2 = 0.583333
  j = 10.0: w_0 = 0.333333, w_1 = 0.004545, w_2 = 0.662121
```
